# Setting the active-donor ceiling of an implanted layer from sheet resistance

## Definitions and conventions

An implanted and annealed layer contains donors at a chemical density \(C(x)\), where \(x\ge 0\) is the depth below the surface. Only some of them supply free electrons. The setting treated here is the density of active donors that a calculation of such a layer takes as input. A Poisson–Schrödinger calculation needs it as a fixed charge profile, and a bulk band calculation as a number of added electrons per cell. A simple one-parameter choice is a ceiling \(A\):

\[
a(x)=\min[C(x),A].
\]

Below the ceiling every donor is active; above it the excess is inactive. The task is to find \(A\) from a measured sheet resistance \(R\).

Densities are in cm⁻³, depths in nm, mobilities in cm²/Vs, and \(q>0\) is the elementary charge. The base model assumes that

- \(C\) is continuous, falls to zero at large depth and has a finite dose \(\int C\,dx\);
- each active donor gives one electron, which stays where its donor is;
- inactive donors do not scatter, so the mobility \(\mu\) depends on \(a\) alone;
- thin layers conduct in parallel, and nothing else conducts.

With \(S(N)=N\mu(N)\), the local conductivity is \(qS(a)\), and the sheet conductance is

\[
G(A)=q\int_0^\infty S(\min[C(x),A])\,dx=\frac1R .
\]

## When the datum fixes the ceiling

Since \(\mu(0)\) is finite, \(S(0)=0\), and therefore \(S(a)=\int_0^{a}S'(N)\,dN\). A density \(N\) lies below \(a(x)\) when both \(N<A\) and \(N<C(x)\). Inserting this into \(G\) and exchanging the two integrals, which the finite dose and a bounded \(S'\) permit, gives

\[
G(A)=q\int_0^A S'(N)\,W(N)\,dN ,
\]

where \(W(N)\) is the total thickness over which \(C>N\). Where \(W\) is continuous,

\[
\frac{dG}{dA}=q\,S'(A)\,W(A).
\]

Raising the ceiling by \(dA\) adds donors only in the plateau, of thickness \(W(A)\), and each part of the plateau responds with \(S'(A)\). Below the chemical peak \(C_p\), \(W>0\), so the sign of \(S'\) decides the matter.

If \(S'>0\) on \((0,C_p)\), \(G\) rises continuously and strictly from zero to \(G(C_p)\). Let \(R_{\min}=1/G(C_p)\) be the resistance at full activation. Then:

- for \(R>R_{\min}\), one ceiling below \(C_p\) fits;
- for \(R=R_{\min}\), any \(A\ge C_p\) fits, so the datum gives only a lower bound;
- for \(R<R_{\min}\), no ceiling fits, and at least one input or assumption is wrong: for example the measured resistance, the profile, the mobility or the absence of other conduction.

## Checking the mobility model

Because \(S'=\mu+N\mu'\), conductivity falls with active density when \(d\ln\mu/d\ln N<-1\), that is, when the mobility drops faster than \(1/N\). Nothing in the definition of a mobility model forbids this. A flexible form for heavy doping is

\[
\mu=\mu_0+\frac{\Delta}{1+r}-\mu_1\frac{s}{1+s},\qquad
r=\Big(\frac N{N_r}\Big)^{\alpha},\quad s=\Big(\frac N{N_s}\Big)^{\beta},
\]

with \(\Delta,\alpha,\beta>0\) and \(\mu_1\ge0\). To differentiate \(N\mu\), use \(N\,dr/dN=\alpha r\) and \(N\,ds/dN=\beta s\):

\[
\frac{d}{dN}\frac{N}{1+r}=\frac1{1+r}-\frac{\alpha r}{(1+r)^2}=\frac{1+(1-\alpha)r}{(1+r)^2},
\]

\[
\frac{d}{dN}\frac{Ns}{1+s}=\frac{s}{1+s}+\frac{\beta s}{(1+s)^2}\equiv g(s).
\]

Hence

\[
S'=\mu_0+\Delta\frac{1+(1-\alpha)r}{(1+r)^2}-\mu_1g(s).
\]

For \(\alpha\le1\) the middle term is positive. The largest value of \(g\) follows from

\[
g'(s)=\frac1{(1+s)^2}+\frac{\beta(1-s)}{(1+s)^3}=\frac{(1+\beta)+(1-\beta)s}{(1+s)^3}.
\]

For \(\beta>1\) this changes from positive to negative at \(s_*=(\beta+1)/(\beta-1)\). There \(s_*/(1+s_*)=(\beta+1)/(2\beta)\) and \(1/(1+s_*)=(\beta-1)/(2\beta)\), so

\[
g(s_*)=\frac{\beta+1}{2\beta}\left[1+\frac{\beta-1}{2}\right]=\frac{(\beta+1)^2}{4\beta}.
\]

A sufficient condition for a rising conductivity at every density is therefore

\[
\alpha\le1,\qquad \beta>1,\qquad \mu_0\ge\mu_1\frac{(\beta+1)^2}{4\beta}.
\]

It is not necessary: a model that violates it may still be monotone over the range in use. One then has to examine \(S'\) up to \(C_p\). Sampling \(S\) can miss a dip between samples, except when \(S\) is itself a table joined by straight lines, where comparing neighbouring entries suffices.

**If inactive donors scatter.** Let each inactive donor count as a fraction \(\gamma\) of an active one, \(0\le\gamma\le1\). The scatterer density is \(T=a+\gamma(C-a)\), with \(dT/da=1-\gamma\), so

\[
\frac{d}{da}[a\mu(T)]=\mu(T)+(1-\gamma)a\,\mu'(T).
\]

Here \(\mu'\le0\) and \((1-\gamma)a\le a\le T\). Replacing \((1-\gamma)a\) by \(T\) can only lower the right side, which is thus at least \(\mu(T)+T\mu'(T)=S'(T)\). Under the same condition the conductance therefore still rises with the ceiling up to \(C_p\), so at most one ceiling below the peak fits. One exists if \(R\) is above its value at full activation.

## The bisection

Start with the bracket \([0,C_p]\), after checking monotonicity and \(R\ge R_{\min}\). Compute \(G\) at the midpoint. If \(G<1/R\), the midpoint becomes the lower end; otherwise it becomes the upper end. This keeps \(G(\text{lower})<1/R\le G(\text{upper})\), so the root stays enclosed. After \(k\) halvings the bracket has width \(C_p/2^k\); a width \(\delta\) needs \(k\ge\log_2(C_p/\delta)\).

A measured profile is a list of samples \(C_i\), and the integral becomes \(q\sum_i w_iS(\min[C_i,A])\). With the positive weights \(w_i\) of the trapezoidal rule, no term decreases as \(A\) rises, and the term of the largest sample increases until \(A\) reaches it. The discrete problem therefore also has one root, provided \(R\) is above the full-activation resistance computed from the same samples. Coarse sampling shifts both the root and this limit, but does not make the search ambiguous.

## How errors in the data reach the ceiling

From \(G=1/R\), \(d\ln G=-d\ln R\). With the derivative of \(G\) found above,

\[
M\equiv\left|\frac{d\ln A}{d\ln R}\right|=\frac{G}{q\,A\,S'(A)\,W(A)} .
\]

\(W\) never increases with \(N\), so \(G\ge qW(A)\int_0^AS'dN=qW(A)S(A)\). Therefore \(M\ge S/(AS')=\mu/S'\). If the mobility does not rise with density, \(\mu'\le0\), as for the form above, then \(S'=\mu+A\mu'\le\mu\) and \(M\ge1\): a small relative error in \(R\) is then never reduced on its way to \(A\). A mobility that rises with density can give \(M<1\).

Two cases show what controls \(M\). For a box profile, \(W\) is constant, \(G=qS(A)W\), and \(M=\mu/S'\); only the fall of mobility amplifies errors. For a Gaussian of straggle \(\sigma\), with the ceiling just below the peak, put \(A=C_p(1-\epsilon)\). Then \(W\approx2\sigma\sqrt{2\epsilon}\), and \(M\) grows as \(\epsilon^{-1/2}\). The conductance still missing is, to leading order,

\[
G(C_p)-G(A)\approx qS'(C_p)C_p\int_0^\epsilon2\sigma\sqrt{2\epsilon'}\,d\epsilon'
=\frac{4\sqrt2}{3}\,q\,S'(C_p)\,C_p\,\sigma\,\epsilon^{3/2}.
\]

A ceiling close to the peak leaves almost no trace in the resistance. There it should be reported as a lower bound or an interval.

## Worked example: silicon implanted into Ga2O3

The profile is a Gaussian centred at 60 nm with \(\sigma=25\) nm and a nominal dose of \(10^{15}\) cm⁻². Its peak is \(1.596\times10^{20}\) cm⁻³, and \(9.92\times10^{14}\) cm⁻² lies inside the solid. The rough room-temperature mobility parameters are \(\mu_0=60\), \(\Delta=90\), \(\mu_1=20\) cm²/Vs, \(N_r=10^{18}\), \(N_s=3\times10^{20}\) cm⁻³, \(\alpha=0.7\), \(\beta=2\). The sheet resistance is taken as 160 ohm per square.

The monotonicity condition reads \(60\ge20\times9/8=22.5\) cm²/Vs and holds. Full activation would give 102.9 ohm per square, below 160, so a ceiling exists. The first midpoints are:

| \(A\) (10¹⁹ cm⁻³) | \(R\) (ohm/sq) | becomes |
|---|---|---|
| 7.979 | 139.3 | upper end |
| 3.989 | 222.0 | lower end |
| 5.984 | 167.3 | lower end |
| 6.981 | 151.3 | upper end |
| 6.483 | 158.7 | upper end |
| 6.233 | 162.8 | lower end |

After 20 halvings the bracket is \(1.5\times10^{14}\) cm⁻³ wide and

\[
A=6.40\times10^{19}\ \text{cm}^{-3}=6.40\times10^{25}\ \text{m}^{-3}.
\]

Solving the density-integral form of \(G\) by a separate root search gives the same value to the five digits printed. The active dose is \(6.01\times10^{14}\) cm⁻², or 61% of the chemical dose in the solid. The mean mobility is

\[
\frac{G}{q\int a\,dx}=\frac{6.25\times10^{-3}}{(1.602\times10^{-19})(6.01\times10^{14})}\approx64.9\ \text{cm}^2/\text{Vs}.
\]

The error amplification is \(M=1.53\), and it separates into two factors. At the ceiling \(\mu=63.8\) and \(S'=59.0\) cm²/Vs, so the falling mobility contributes \(63.8/59.0=1.08\). The plateau is 67.6 nm thick with conductivity 654 S/cm, and carries \(654\times67.6\times10^{-7}=4.42\times10^{-3}\) S. The total is \(6.25\times10^{-3}\) S, which contributes \(6.25/4.42=1.41\). The second factor arises because the flanks carry 29% of the conductance but do not respond to the ceiling. For ceilings at 90% and 99% of the peak, \(M\) is 3.5 and 10.9. Their ratio, 3.1, is close to the \(\sqrt{10}\) of the leading-order law.

## A mobility model that fails

Keep the profile and the other parameters, but set \(\mu_1=60\) cm²/Vs, \(N_s=6\times10^{19}\) cm⁻³ and \(\beta=3\). The condition would now require \(60\ge60\times16/12=80\), which is false. Here the failure is real: \(S\) stops rising at \(4.88\times10^{19}\) cm⁻³, well below the peak. Ceilings of \(2.94\times10^{19}\) and \(8.37\times10^{19}\) cm⁻³ both give 302.0 ohm per square.

That resistance was chosen so that its conductance lies halfway between those at the turning point and at full activation. It is therefore lower than the resistance at full activation. The range check, used without the monotonicity check, would report that no ceiling fits, although at least two do.

## What the model leaves out

Each row below repeats the inversion at 160 ohm per square with one change and everything else fixed. The shifts are relative to \(6.40\times10^{19}\) cm⁻³.

| Change | Shift of \(A\) |
|---|---|
| mobility 20% lower | +44% |
| mobility 20% higher | −24% |
| 10% of active donors compensated | +20% |
| inactive donors scatter fully (\(\gamma=1\)) | +6.0% |
| chemical density 10% lower | +4.8% |
| chemical density 10% higher | −3.6% |
| depleted surface layer | +3.3% |
| no conduction below the Mott density | +0.8% |
| samples every 5 nm | +0.1% |

The mobility rows show the largest shifts, but their change of 20% is twice that in the compensation and chemical-density rows. A mobility only 10% lower would shift the ceiling by +18%, slightly less than 10% compensation does. Multiplying \(\mu\) by \(m\) turns the condition into \(G(A)=1/(mR)\), so a mobility error acts like an equal relative error in \(R\). For \(m=0.8\) the linear estimate is \(\Delta\ln A=1.53\times0.223=0.34\), or +41%. The full result is larger because \(M\) grows towards the peak. A measurement away from room temperature, anisotropy, or a mobility curve taken from other material can also change \(\mu\). The mobility rows describe such a change only if it is roughly the same factor at all densities that carry much of the current.

For compensation, a fraction \(K=0.1\) of the electrons is lost and the compensating acceptors scatter as well: the electron density is \((1-K)a\), the scatterer density \((1+K)a\). Both changes lower the conductance, so the fitted ceiling rises. This row and the \(\gamma=1\) row read the curve \(\mu(N)\) at the scatterer density. That curve is nearly flat because electrons and ions increase together along it: 10% more scatterers lower \(\mu\) at the ceiling by less than 1%. Scattering by ionised impurities grows instead with the ratio of ions to electrons, so both rows understate the effect of extra charged centres. Scaling the impurity part of \(1/\mu\) by that ratio gives +30% for compensation and +20% for \(\gamma=1\) if this part is a screened-Coulomb Born estimate, and +42% and +30% if it is the whole excess of \(1/\mu\) over its low-density value.

The surface row assumes a band bending of 1 V and a relative permittivity of 10. In a fully depleted layer of depth \(d\), the field at \(x\) has magnitude \((q/\varepsilon)\int_x^d a\,dx'\). Integrating it from 0 to \(d\) and exchanging the order gives \((q/\varepsilon)\int_0^d x\,a\,dx=1\) V, hence \(d=8.5\) nm.

With an effective mass of 0.28 electron masses, the Fermi energy at the ceiling is 0.21 eV, eight times \(k_BT\) at 300 K. The ceiling is also far above the rough Mott density of \(2.6\times10^{18}\) cm⁻³, which supports complete ionisation in the plateau. The zero-temperature screening length is 1.1 nm there and 1.9 nm at the Mott density, where it underestimates the length at 300 K because the gas is no longer strongly degenerate. Both are small beside 25 nm, so electrons should follow their donors closely in the dense part of the layer. This does not cover the depleted surface or the dilute tail below the Mott density.

**The real case.** Silicon is a shallow donor in Ga2O3, and implanted layers with densities of \(10^{19}\) to \(10^{20}\) cm⁻³ are used for contacts. The parameters above are meant to lie in that regime, but they are rough, and the 160 ohm per square is an assumed input. Real layers can break the assumption of no compensation, since implantation damage may survive the anneal; at 10% this moves the ceiling by 20% under the rule used in the table, by roughly 30 to 40% when the impurity scattering scales with the ratio of ions to electrons, and by more if the acceptors are multiply charged. Donors can also move during the anneal, so \(C(x)\) must be the profile measured afterwards.

The plateau itself remains untested. A uniform active fraction, \(a=fC\), reproduces the same 160 ohm per square with \(f=0.613\). Its peak active density is \(9.8\times10^{19}\) cm⁻³, 53% above the ceiling. The two active doses, \(6.08\times10^{14}\) and \(6.01\times10^{14}\) cm⁻², differ by only 1.2%, so a measurement of the total active dose would hardly separate them. A depth-resolved carrier profile would.

## Choosing the value

**For resistance,** keep \(A\) together with the mobility model and profile that produced it. Within that set an error in \(\mu\) is absorbed by \(A\), and the measured resistance is reproduced, as long as a ceiling exists. If the assumed mobility is too low, even full activation may not reach the measured conductance. With another mobility model the inversion must be repeated.

**For electronic structure,** \(A\) is used as a density, and its error is no longer absorbed. In a parabolic band the Fermi energy varies as \(A^{2/3}\), so the +44% of the first row raises it by \(1.44^{2/3}-1\approx28\%\). Run the calculation at both ends of the mobility uncertainty, here \(4.9\times10^{19}\) and \(9.2\times10^{19}\) cm⁻³. A bulk cell of volume \(V\) receives \(AV\) added electrons, which is 0.064 per nm³ at the fitted ceiling; a supercell with one active donor then needs \(1/A\approx15.6\) nm³.

**For the numerics,** stop the bisection when its bracket is small beside \(M\) times the relative error of \(R\) and \(\mu\), taken as a fraction of \(A\). In this example seven halvings already give a bracket below 1% of the peak density, and the mobility uncertainty is far larger. The remaining values are in the numerical output below.

## Computed values

```
nominal dose 1.000e+15 cm^-2; depth 60 nm; straggle 25 nm
chemical dose inside the solid 9.9180e+14 cm^-2
chemical peak 1.5958e+20 cm^-3; at surface 8.958e+18 cm^-3
mobility: low 60, delta 90, drop 20 cm^2/Vs
mobility: Nr 1.0e+18, Ns 3.0e+20 cm^-3; alpha 0.7, beta 2.0
certificate: low 60.0 >= bound 22.5 cm^2/Vs
given R 160.0 ohm/sq; G 6.2500e-03 S
R at full activation 102.89 ohm/sq
bisection step 1: A 7.9788e+19 cm^-3, R 139.28 ohm/sq
bisection step 2: A 3.9894e+19 cm^-3, R 222.01 ohm/sq
bisection step 3: A 5.9841e+19 cm^-3, R 167.32 ohm/sq
bisection step 4: A 6.9815e+19 cm^-3, R 151.31 ohm/sq
bisection step 5: A 6.4828e+19 cm^-3, R 158.71 ohm/sq
bisection step 6: A 6.2335e+19 cm^-3, R 162.84 ohm/sq
number of halvings 20; final width 1.52e+14 cm^-3
recovered ceiling 6.4029e+19 cm^-3 = 6.4029e+25 m^-3
ceiling from density integral 6.4029e+19 cm^-3
active dose 6.0101e+14 cm^-2; active share 60.6 %
mean mobility 64.91 cm^2/Vs
at ceiling: mobility 63.77, slope of N*mu 59.02 cm^2/Vs
at ceiling: conductivity 654.2 S/cm; plateau width 67.57 nm
A/peak 0.100: error amplification 1.277
A/peak 0.401: error amplification 1.528
A/peak 0.900: error amplification 3.531
A/peak 0.990: error amplification 10.899
failing mobility: drop 60 cm^2/Vs, Ns 6.0e+19 cm^-3, beta 3.0
failing mobility: N*mu turns at 4.8786e+19 cm^-3
failing mobility: R 301.980 ohm/sq from A = 2.938e+19 and 8.368e+19 cm^-3
uniform-fraction fit: f 0.6130; peak active 9.782e+19 cm^-3
rough inputs: eps_r 10, mass 0.28 m_e, bending 1.0 V, T 300 K
depletion depth 8.52 nm; Mott density estimate 2.60e+18 cm^-3
Fermi energy at ceiling 0.208 eV; kT 0.0259 eV
screening length: ceiling 1.10 nm, Mott density 1.87 nm
inactive donors scatter fully: 6.785e+19 cm^-3 (+5.97 %)
10% of active donors compensated: 7.652e+19 cm^-3 (+19.50 %)
surface layer depleted: 6.614e+19 cm^-3 (+3.30 %)
no conduction where C < Mott density: 6.457e+19 cm^-3 (+0.84 %)
mobility 20% lower: 9.226e+19 cm^-3 (+44.10 %)
mobility 20% higher: 4.893e+19 cm^-3 (-23.58 %)
chemical density 10% lower: 6.708e+19 cm^-3 (+4.77 %)
chemical density 10% higher: 6.172e+19 cm^-3 (-3.61 %)
profile sampled every 5 nm: 6.408e+19 cm^-3 (+0.09 %)
```
